\section*{Millielectronvolt SiC Polytype Energies and Stacking Selection at Growth Temperature}

\section{The decision and the small ratio}

Suppose total-energy calculations for several silicon-carbide polytypes differ by a few millielectronvolts per Si--C pair, and the aim is to predict which polytype grows. One can spend the next effort on converging these differences further, or on lattice vibrations and on the energetics of a growing surface. The choice depends on how an energy difference $\delta$ per pair enters the selection.

Sublimation growth takes place at roughly $2500$ K. Atomic units are used in the algebra, with $\hbar=1$ and $kT$ treated as an energy; numbers are in eV. At $2500$ K, $kT=0.2154$ eV ($0.00792$ hartree). For $\delta=0.0025$ eV,
\begin{equation}
\frac{\delta}{kT}=\frac{0.0025}{0.2154}=0.0116 .
\end{equation}
This ratio does not settle the matter, because $\delta$ belongs to one pair and a crystal has many. If $N$ pairs must adopt their stacking together, the unfavourable and favourable choices have the weight ratio
\begin{equation}
w=e^{-N\delta/kT},\qquad N_c=\frac{kT}{\delta}.
\label{eq:w}
\end{equation}
For one pair $w=0.988$, almost no preference. The crossover size is $N_c=86$ pairs. For a million pairs the exponent is about $11\,600$, and the preference is overwhelming. Thermal energy therefore does not prevent a crystal in full equilibrium from selecting one polytype, provided that its layers are wide enough; a tall stack of narrow layers can remain disordered even if it contains many pairs in total. Two questions remain: which free energy decides that equilibrium, and how many pairs choose together during growth?

\section{A stacking model}

Each Si--C bilayer occupies one of three lateral positions A, B, C. Assign it a turn $s_i=+1$ for a step A$\to$B$\to$C$\to$A and $s_i=-1$ for the reverse. The model energy per pair, apart from a common constant, is
\begin{equation}
E=-\sum_{n=1}^{3}J_n\langle s_is_{i+n}\rangle ,
\end{equation}
where the brackets denote an average over layers. A positive $J_n$ favours equal turns at distance $n$.

The repeating turns are $+$ for 3C, $+-$ for 2H, $++--$ for 4H and $+++---$ for 6H. In 4H the three correlations are $0,-1,0$; in 6H they are $1/3,-1/3,-1$. Hence
\begin{align}
E_{3C}&=-J_1-J_2-J_3, & E_{2H}&=J_1-J_2+J_3,\\
E_{4H}&=J_2, & E_{6H}&=-\tfrac13J_1+\tfrac13J_2+J_3 .
\end{align}
The example takes round values $J_1=4$, $J_2=-3$ and $J_3=-0.5$ meV. They are chosen parameters, not computed or measured SiC data. Relative to 4H, the energies are $2.5$ meV for 3C, $9.5$ meV for 2H and $0.17$ meV for 6H.

That 4H is the ground state among all stackings, not just these four, follows from a finite search. Three successive turns form one of eight states, and adding a layer moves from one state to another. Any periodic stacking is a closed walk on these eight states and splits into cycles without repeated states. Its energy per layer is an average over those cycles, so it cannot lie below the best one. Such cycles have at most eight layers, and enumeration of all periods up to eight gives 4H as the minimum.

\section{Equilibrium: small and large layers}

Let every layer be a rigid sheet of $N$ pairs, free to change its turn as a whole. The couplings in units of $kT$ are $K_n=NJ_n/kT$. A useful measure of order is the share of like second-neighbour turns,
\begin{equation}
q=\tfrac12\left(1+\langle s_0s_2\rangle\right),
\end{equation}
which is $1/2$ for random turns and $0$ for 4H.

For small $K_n$, expand the Boltzmann factor. On averaging over free turns, a product survives if every turn occurs an even number of times. At first order the bond between layers 0 and 2 contributes $K_2$. At second order two bonds must connect these layers: the path through layer 1 gives $K_1^2$, and the paths through layers $3$ and $-1$ give $K_1K_3$ each. The factor $1/2$ from the exponential cancels against the two orders of choosing the bonds. Normalization first matters at third order, so
\begin{equation}
\langle s_0s_2\rangle=K_2+K_1^2+2K_1K_3+O(K^3).
\end{equation}
For $N=1$, the leading term is $-0.01393$ and the correction is $0.00026$. They give $q=0.4930$ at leading order and $0.4932$ with the correction; the full transfer-matrix value is $0.4932$. At $N=100$ the couplings are no longer small, and the full value is $q=0.223$.

For large $N$ the stacking is 4H with rare defects. The relevant one is a run of three equal turns among runs of two. Its nearest-, second- and third-neighbour correlation sums are $1,-1,-3$, so its energy is $-J_1+J_2+3J_3=-8.5$ meV per column of pairs. Three layers of 4H have $3J_2=-9$ meV. The excess is $0.5$ meV; the same counting gives $3$ meV for a run of four and $11.5$ meV for a run of one, so these are much rarer. The defect weight for $N=3000$ is
\begin{equation}
z=\exp\left(-\frac{3000\times0.0005}{0.2154}\right)\simeq9.5\times10^{-4}.
\end{equation}
A long stack has about one run per two layers, and each defect supplies one like second-neighbour pair. Thus $q\simeq z/2\simeq4.7\times10^{-4}$ to leading order.

The numerical output gives a smaller value, $1.4\times10^{-5}$, because it treats a closed ring of 1200 layers. With $b$ runs of three and $a$ runs of two, closure requires $2a+3b=1200$ and an even number of runs $a+b$. Together these make $b$ a multiple of four. The first allowed defect state has $b=4$ and 598 runs. Its weight relative to perfect 4H is
\begin{equation}
\frac{600}{598}\binom{598}{4}z^4\simeq0.0042 ,
\end{equation}
where the prefactor compares the numbers of distinct placements on the ring. Four like pairs among 1200 layers then give $q\simeq4(0.0042)/1200=1.4\times10^{-5}$, as printed. The small number thus contains a closure effect. In a long stack, large equilibrated layers still form 4H locally, but each run of three shifts the pattern by one layer. At $N=3000$ the 4H pattern therefore stays in step over a length of only about $2/z\simeq2100$ layers; this length grows exponentially with $N$.

\section{Vibrations can reverse the energy order}

Equilibrium minimizes free energy, not static energy. A pair has two atoms and hence six vibrational modes. For a classical mode of frequency $\omega$ the free energy is $kT\ln(\omega/kT)$. If all frequencies of the higher-energy polytype are lower by a fraction $\epsilon$, its free energy changes by $6kT\ln(1-\epsilon)$ per pair. This cancels $\delta$ when
\begin{equation}
\epsilon=1-e^{-\delta/6kT}
=\frac{\delta}{6kT}-\frac12\left(\frac{\delta}{6kT}\right)^2+\cdots .
\end{equation}
For the 3C--4H difference, $\epsilon=0.193\%$.

The first quantum correction follows from the derivative of the oscillator free energy,
\begin{equation}
\frac{dF}{d\ln\omega}=\frac{\omega}{2}\coth\frac{\omega}{2kT}
=kT\left[1+\frac{\omega^2}{12(kT)^2}+\cdots\right],
\end{equation}
because $y\coth y=1+y^2/3+\cdots$. To first order in the softening,
\begin{equation}
\epsilon\simeq\frac{\delta}{6kT}
\left[1+\frac{\overline{\omega^2}}{12(kT)^2}\right]^{-1}.
\end{equation}
For the chosen quanta $0.03$, $0.05$, $0.07$, $0.10$, $0.10$ and $0.12$ eV, the mean square is $0.00712$ eV$^2$ and the correction in brackets is $0.0128$. The required softening falls to $0.191\%$, in agreement with the full quantum calculation.

This does not show that 3C is favoured in real SiC: neither the size nor the sign of its frequency shift has been computed. It shows the accuracy required. A mean relative frequency difference of two parts in a thousand matters as much as the whole static difference.

\section{An equilibrated top layer need not copy its seed}

During growth, suppose that buried layers are frozen and that the new layer couples to them with the bulk $J_n$. With the layers below labelled $s_1,s_2,s_3$, newest first, the new turn $s$ has energy
\begin{equation}
e(s)=-sh,\qquad h=J_1s_1+J_2s_2+J_3s_3 .
\end{equation}
The two choices differ by $2|h|$ per pair.

A 4H crystal alternately needs a turn reversal and a continuation. Before a reversal the layers below are $(+,+,-)$, and
\begin{equation}
h=J_1+J_2-J_3=4-3+0.5=1.5\ \text{meV}.
\end{equation}
The layer needed for 4H has $s=-1$ and is therefore unfavourable by $3$ meV per pair. Before a continuation the layers are $(+,-,-)$, so $h=J_1-J_2-J_3=7.5$ meV, and the required $s=+1$ is favoured by $15$ meV. Reversing every sign gives the other two positions in the period.

Here $J_1>|J_2|+|J_3|$, so $h$ has the sign of $s_1$ whatever the deeper layers are. If each new layer reaches its own minimum before burial, it repeats the last turn, and a 4H seed continues as 3C. The bulk ground state is missed even without thermal errors. A reversal followed by a continuation adds $1.5-7.5=-6$ meV per column of pairs, whereas repeating the turn twice adds only $-1.5-0.5=-2$ meV. The reversal is unfavourable when it is made, however, and is repaid only by the next layer.

This result depends on the couplings. Copying 4H by energy minimization requires $J_1+J_2-J_3<0$ and $J_1-J_2-J_3>0$. With $J_1=2$ meV and the other values unchanged, the two fields are $-0.5$ and $5.5$ meV, and the seed is copied.

\section{How many pairs choose: the nucleus}

A finite layer starts as an island. Treat the vapour as an ideal gas of Si--C pairs. Real SiC vapour consists mainly of Si, Si$_2$C and SiC$_2$, and the factor relating its pressures to the driving force depends on the growth reaction. In the simple model with supersaturation $\sigma$, integrating $kT\,dp/p$ from the equilibrium pressure gives the driving force per pair
\begin{equation}
\Delta\mu=kT\ln(1+\sigma).
\end{equation}
A phase higher by $\delta$ can grow when $\Delta\mu>\delta$, or
\begin{equation}
\sigma>e^{\delta/kT}-1=\frac{\delta}{kT}+\frac12\left(\frac{\delta}{kT}\right)^2+\cdots .
\end{equation}
For 3C relative to 4H the threshold is $1.17\%$. The example uses $\sigma=0.2$, hence $\Delta\mu=0.0393$ eV, well above it.

The free energy of an island of $n$ pairs is modelled as
\begin{equation}
G(n)=c\sqrt n-n\Delta\mu ,
\end{equation}
where the first term is the edge cost. Setting $G'(n)=c/(2\sqrt n)-\Delta\mu$ to zero gives
\begin{equation}
n^*=\frac{c^2}{4\Delta\mu^2},\qquad
G^*=\frac{c^2}{2\Delta\mu}-\frac{c^2}{4\Delta\mu}
=\frac{c^2}{4\Delta\mu}=n^*\Delta\mu .
\end{equation}
With the chosen $c=0.6$ eV, $n^*=58$ pairs and $G^*=2.29$ eV, or $10.6\,kT$. For a rough in-plane spacing of $3.1$ angstrom the nucleus radius is about $12$ angstrom. With these values, stacking is selected by tens of pairs, below the 3C--4H crossover size; for the gaps that act at a growing layer the crossover sizes are 72 pairs ($3$ meV) and 14 pairs ($15$ meV), so the nucleus lies below the first and above the second. This depends strongly on the inputs, because $n^*\propto c^2/\Delta\mu^2$: at $\sigma=0.1$ the same $c$ gives about 213 pairs, above the crossover. The chosen $c$ is also not a SiC value. It corresponds to about $0.18$ eV per lattice spacing of edge, whereas one unreconstructed broken bond per spacing, with a cohesive energy of roughly $12.7$ eV per pair shared among four bonds, would cost about $1.6$ eV. Reconstruction and edge entropy lower the real figure by an amount not computed here. Already $c=1.5$ eV at $\sigma=0.2$ gives $n^*=365$ and $G^*=66\,kT$.

Let $\Delta\mu$ refer to the locally favoured stacking, and take the same value at every layer. This is a simplification: if the supersaturation is defined relative to bulk 4H, the driving force for the favoured choice shifts by $-1.5$ meV at a reversal and $+4.5$ meV at a continuation. These shifts are neglected here. Including them would change the rate ratios found below from $0.399$ to $0.370$ at a reversal and from $0.0011$ to $0.0056$ at a continuation, and the chance of copying a period from $0.081$ to $0.072$. The other stacking has driving force $\Delta\mu-\delta$, with the same $c$. Writing $x=\delta/\Delta\mu$, its extra barrier is
\begin{equation}
\Delta G^*=G^*\left(\frac1{1-x}-1\right)
=\frac{G^*x}{1-x}=\frac{n^*\delta}{1-x},
\label{eq:barrier}
\end{equation}
since $G^*x=n^*\delta$. The leading answer is the energy difference of the critical nucleus. The denominator appears because the disfavoured nucleus must also be larger.

\section{The rate ratio and its first correction}

Let $C_n=e^{-G(n)/kT}$ be the equilibrium population and $c_n$ the steady population of islands of size $n$. Attachment at the perimeter has rate $f_n=\sqrt n$ in a common unit. Detailed balance fixes the detachment rate by $g_{n+1}C_{n+1}=f_nC_n$. The steady flux is therefore
\begin{equation}
I=f_nc_n-g_{n+1}c_{n+1}
=f_nC_n\left(\frac{c_n}{C_n}-\frac{c_{n+1}}{C_{n+1}}\right).
\end{equation}
Divide by $f_nC_n$ and sum over $n$. The right side telescopes to one if single pairs are in equilibrium and very large islands are removed:
\begin{equation}
\frac1I=\sum_n\frac{e^{G(n)/kT}}{\sqrt n}.
\end{equation}
For a broad barrier, replace the sum by an integral and set $r=\sqrt n$, so $dn/\sqrt n=2\,dr$. Completing the square gives $cr-\Delta\mu r^2=G^*-\Delta\mu(r-r^*)^2$, with $r^*=\sqrt{n^*}$. Extending the Gaussian integral to the whole line yields
\begin{equation}
\frac1I\simeq2e^{G^*/kT}\sqrt{\frac{\pi kT}{\Delta\mu}},
\qquad I\propto\sqrt{\Delta\mu}\,e^{-G^*/kT}.
\end{equation}
The extension is justified when $r^*$ greatly exceeds the width $\sqrt{kT/2\Delta\mu}$. Here these are $7.6$ and $1.7$.

Let $R$ be the nucleation rate of the disfavoured stacking divided by that of the favoured one, and define $a=n^*\delta/kT$. Equation~\eqref{eq:barrier} and the prefactor give
\begin{equation}
R=\sqrt{1-x}\,\exp\left(-\frac{a}{1-x}\right).
\label{eq:R}
\end{equation}
Using $\ln(1-x)=-x-x^2/2-\cdots$ and $(1-x)^{-1}=1+x+x^2+\cdots$,
\begin{equation}
\ln R=-a-x\left(a+\tfrac12\right)
-x^2\left(a+\tfrac14\right)+O(x^3).
\label{eq:series}
\end{equation}
The leading term is Eq.~\eqref{eq:w} with $N=n^*$. Truncation is useful when the omitted terms in $\ln R$ are small compared with one; small $x$ alone is insufficient if $a$ is large.

At a 4H reversal, $\delta=0.003$ eV and
\begin{equation}
a=\frac{58.34\times0.003}{0.2154}=0.812,\qquad
x=\frac{0.003}{0.0393}=0.076 .
\end{equation}
The leading estimate is $R=e^{-0.812}=0.444$. The first correction is $-0.076(0.812+0.5)=-0.100$ and gives $R=0.401$. Equation~\eqref{eq:R} gives $0.399$, as does a direct solution of the cluster balance equations. Relative to that value, the error falls from about $11\%$ to below $1\%$.

At a continuation, $\delta=0.015$ eV, $a=4.06$ and $x=0.38$. The leading and corrected estimates are $0.017$ and $0.0030$, whereas Eq.~\eqref{eq:R} gives $0.0011$. Truncation at first order is inadequate here, but the unexpanded formula still agrees with the direct solution.

\section{What this means for a growing 4H crystal}

Assume that one nucleus determines each layer and that its stacking is then buried. At a reversal the correct choice is the disfavoured one; at a continuation it is the favoured one. Their probabilities are
\begin{equation}
p_t=\frac{R_t}{1+R_t}=0.285,\qquad
p_c=\frac1{1+R_c}=0.9989 .
\end{equation}
One period has two choices of each kind, so the chance of copying it is $(p_tp_c)^2=0.081$. In this model 4H is the bulk ground state, yet it is rarely copied for even four layers.

Part of this failure comes from the sign of the surface preference. The control with $J_1=2$ meV removes that part: the correct reversal is now favoured, by $1$ meV per pair. For the same nucleus $a=0.27$ and $x=0.025$, and Eq.~\eqref{eq:series} through first order gives $R\simeq0.75$ for the wrong choice. The correct reversal then has probability $1/(1+0.75)\simeq0.57$. The energies point the right way at every layer, but at $\sigma=0.2$ the nucleus is too small to obey them reliably.

Lower supersaturation enlarges the nucleus and sharpens the choice. As $\Delta\mu$ approaches $\delta$ from above, $x\to1$ and $R\to0$. The price is the favoured barrier, which becomes $c^2/(4\delta)$. For $\delta=0.003$ eV this is $30$ eV, about $139\,kT$, so nucleation is then negligible. A sharp choice does not need this limit: $R=0.01$ is reached at $\sigma\simeq0.088$ with $G^*\simeq23\,kT$ for $\delta=0.003$ eV, and at $\sigma\simeq0.048$ with $G^*\simeq41\,kT$ for $\delta=0.001$ eV. With the original couplings, moreover, the sharper choice at a reversal is the wrong one. In the opposite limit of large $\Delta\mu$, $a\propto\Delta\mu^{-2}$ and the preference fades, until $n^*$ is so small that a smooth $G(n)$ loses its meaning.

Edge energies matter as much. If the disfavoured stacking has edge coefficient $c'$, equal barriers require $c'^2/(\Delta\mu-\delta)=c^2/\Delta\mu$, hence
\begin{equation}
\frac{c'}{c}=\sqrt{1-x}=1-\frac x2-\frac{x^2}{8}+\cdots .
\end{equation}
At the original reversal a reduction of $3.9\%$ suffices. Equal edge energies were an assumption. An edge energy lower by this amount for the disfavoured stacking would cancel the barrier preference, while a higher one would strengthen it.

The probabilities do not apply if buried layers can rearrange, if several nuclei compete within a layer, or if pairs join an existing step whose layer already has its stacking. In the last case no new nucleus has to choose. The single-nucleus condition ties $\sigma$ to the facet size. In the model a large island grows as $d\sqrt n/dt=v=\tfrac12(1-e^{-\Delta\mu/kT})$, so with $C_n$ counted per site about $\tfrac23IN^{3/2}/v$ further nuclei appear while one island covers a facet of $N$ pairs. At $\sigma=0.2$ this reaches one for $N\simeq1200$, a facet about $10$ nm across, so the probabilities above describe only such small facets. A $1$ $\mu$m facet needs $\sigma<0.08$, where $n^*\simeq320$, $R_t\simeq0.004$ and the control reverses correctly with probability $0.83$; a $1$ mm facet needs $\sigma<0.043$, where that probability is $0.997$. On large facets with one nucleus per layer the choice therefore follows the surface preference closely, whether or not it points to the bulk ground state.

For the opening decision, tighter static energies are worthwhile if the order itself is uncertain, but they cannot complete the prediction. In this example a frequency difference of about $0.2\%$ cancels the static 3C--4H difference, an edge-energy difference of about $4\%$ cancels the barrier preference at a reversal, and the surface couplings decide which stacking a new layer prefers. When layers grow by nucleation, these quantities are needed as well as the static bulk energies.

\section*{Calculated quantities}
\begin{verbatim}
Temperature: 2500 K
Thermal energy kT: 0.21543 eV
Thermal energy kT: 0.007917 hartree
Model coupling J1: 0.004 eV per pair
Model coupling J2: -0.003 eV per pair
Model coupling J3: -0.0005 eV per pair
3C energy above 4H: 0.0025 eV per pair
2H energy above 4H: 0.0095 eV per pair
4H energy above 4H: 0 eV per pair
6H energy above 4H: 0.00016667 eV per pair
3C-4H difference: 9.1873e-05 hartree per pair
kT divided by 3C-4H difference = crossover pairs: 86.173
kT divided by 6H-4H difference = crossover pairs: 1292.6
Single-pair weight 3C/4H: 0.98846
Exponent N*delta/kT for one million pairs, 3C-4H: 11605
In-plane spacing, rough input: 3.1 angstrom
Area per pair in a layer: 8.3225 angstrom^2
Disc radius at 3C-4H crossover: 15.109 angstrom
Share of like second-neighbour turns: 4H gives 0, random gives 0.5
  equilibrium share, 1 pairs per layer: 0.49316
  equilibrium share, 100 pairs per layer: 0.22318
  equilibrium share, 3000 pairs per layer: 1.4103e-05
Model vibrational quanta (eV): 0.03, 0.05, 0.07, 0.10, 0.10, 0.12
Softening cancelling 3C-4H, classical: 0.19322 percent
Softening cancelling 3C-4H, quantum: 0.1908 percent
Top-layer preference against a needed 4H turn: 0.003 eV per pair
Top-layer preference for a 4H continuation: 0.015 eV per pair
Control J1 that copies 4H: 0.002 eV per pair
Supersaturation: 0.2
Driving force: 0.039278 eV per pair
Supersaturation at which 3C can grow: 1.1672 percent
Edge coefficient c: 0.6 eV
Critical nucleus: 58.337 pairs
Critical nucleus radius: 12.431 angstrom
Nucleation barrier: 2.2914 eV
Nucleation barrier / kT: 10.636
Extra barrier at a 4H turn: 0.18948 eV
Extra barrier against a false turn: 1.4157 eV
Rate ratio 4H/wrong at a turn, formula: 0.39881
Rate ratio 4H/wrong at a turn, master equation: 0.39881
Rate ratio wrong/4H at a continuation, formula: 0.0011006
Rate ratio wrong/4H at a continuation, master eq.: 0.0011006
Edge-energy reduction cancelling the turn barrier: 3.8948 percent
Chance of a correct 4H turn: 0.28511
Chance of a correct 4H continuation: 0.9989
Chance of copying one four-layer 4H period: 0.081108
\end{verbatim}
